# Scharfetter-Gummel solution for copper ions in a dielectric with a blocking cathode: verification in Python

```python
"""Copper ions drifting into a dielectric film with a blocking cathode.

Result under test: a finite-volume Poisson / drift-diffusion solver with
Scharfetter-Gummel fluxes conserves ions and relaxes to the zero-flux state
    n = C0 exp(U - psi),
which agrees with the closed Poisson-Boltzmann solution
    n/C0 = 1/w^2,  w = cos(kx) - s0/(2k) sin(kx),  k^2 = 1/(2 lam^2) - s0^2/4.
Symbols: x position from the anode (nm), t time (s), D diffusivity (nm^2/s),
n concentration (stored in units of C0), psi potential in units of kT/q, U its total
drop, s = -dpsi/dx scaled field (1/nm), s0 its anode value, lam screening
length at concentration C0 (nm). Inventory = integral of n/C0 over x (nm).
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs: round model parameters for a Cu/SiO2 capacitor
L = 50.0                 # nm
bias = 0.2               # V
T = 423.0                # K
eps_r = 3.9
C0_cm3 = 1e16            # cm^-3
D_cm2 = 1e-17            # cm^2/s
reduction_rate = 1e-7    # nm/s, used only for the leaky-cathode comparison
site_cm3 = 1e22          # cm^-3, rough density of ion sites
jump = 0.5               # nm, rough hopping distance
barrier = 3.0            # eV, rough electron barrier at the cathode
breakdown = 10.0         # MV/cm, rough breakdown field of the oxide

VT = sc.k * T / sc.e
eps = eps_r * sc.epsilon_0
D = D_cm2 * 1e14
U = bias / VT
lam = np.sqrt(eps * VT / (sc.e * C0_cm3 * 1e6)) * 1e9
tau = L**2 / D
to_MVcm = 10 * VT        # scaled field in 1/nm -> MV/cm


def bernoulli(z):
    """Return B(z) = z/(exp(z)-1) and its derivative."""
    z = np.asarray(z, dtype=float)
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    b = safe / np.expm1(safe)
    db = b * (1 - b - safe) / safe
    b = np.where(small, 1 - z / 2 + z**2 / 12 - z**4 / 720, b)
    db = np.where(small, -0.5 + z / 6 - z**3 / 180, db)
    return b, db


def graded_mesh(cells, grade=3.0):
    """Mesh that is finest at the cathode."""
    u = np.linspace(0, 1, cells + 1)
    return L * (1 - np.expm1(grade * (1 - u)) / np.expm1(grade))


def evolve(x, times, inv_lam2, loss=0.0):
    """Fully coupled backward-Euler solution starting from an empty film.

    History columns: time, inventory, ions injected through the first face,
    anode field, cathode field, cathode concentration.
    """
    m = len(x)
    h = np.diff(x)
    vol = np.zeros(m)
    vol[:-1] += h / 2
    vol[1:] += h / 2
    psi = U * (1 - x / L)
    n = np.zeros(m)
    n[0] = 1.0
    inner = np.arange(1, m - 1)
    free = np.arange(1, m)
    injected = 0.0
    history = []
    for t, dt in zip(times, np.diff(np.concatenate(([0.0], times)))):
        old = n.copy()
        for _ in range(40):
            d = np.diff(psi)
            bp, dbp = bernoulli(d)
            bm, dbm = bernoulli(-d)
            a, b = D / h * bp, D / h * bm
            flux = a * n[:-1] - b * n[1:]
            slope = D / h * (dbp * n[:-1] + dbm * n[1:])
            res = np.zeros(2 * m)
            res[0] = psi[0] - U
            res[1] = n[0] - 1
            res[2 * inner] = np.diff(d / h) + vol[inner] * n[inner] * inv_lam2
            res[2 * m - 2] = psi[-1]
            outflow = np.append(flux[1:], loss * n[-1])
            res[2 * free + 1] = vol[1:] * (n - old)[1:] + dt * (outflow - flux)

            band = np.zeros((7, 2 * m))

            def add(row, col, value):
                band[3 + row - col, col] += value

            for fixed in (0, 1, 2 * m - 2):
                add(fixed, fixed, 1.0)
            add(2 * inner, 2 * inner - 2, 1 / h[:-1])
            add(2 * inner, 2 * inner, -1 / h[:-1] - 1 / h[1:])
            add(2 * inner, 2 * inner + 2, 1 / h[1:])
            add(2 * inner, 2 * inner + 1, vol[inner] * inv_lam2)
            row = 2 * free + 1
            add(row, row, vol[1:] + dt * b)
            add(row, row - 2, -dt * a)
            add(row, row - 1, -dt * slope)
            add(row, row - 3, dt * slope)
            row = 2 * inner + 1
            add(row, row, dt * a[1:])
            add(row, row + 2, -dt * b[1:])
            add(row, row + 1, dt * slope[1:])
            add(row, row - 1, -dt * slope[1:])
            add(2 * m - 1, 2 * m - 1, dt * loss)

            step = solve_banded((3, 3), band, -res)
            psi = psi + step[0::2]
            n = n + step[1::2]
            if (np.max(np.abs(step[0::2])) < 1e-9 and
                    np.max(np.abs(step[1::2])) < 1e-9 * n.max()):
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
        assert n.min() > -1e-12, "negative concentration"
        d = np.diff(psi)
        flux = D / h * (bernoulli(d)[0] * n[:-1] - bernoulli(-d)[0] * n[1:])
        injected += dt * flux[0]
        s_anode = -d[0] / h[0] - vol[0] * n[0] * inv_lam2
        s_cathode = -d[-1] / h[-1] + vol[-1] * n[-1] * inv_lam2
        history.append((t, vol @ n, injected, s_anode, s_cathode, n[-1]))
    return psi, n, flux, np.array(history)


def row_at_fraction(history, fraction):
    """History row, interpolated, where inventory reaches a final fraction."""
    target = fraction * history[-1, 1]
    j = int(np.argmax(history[:, 1] >= target))
    lo, hi = history[j - 1], history[j]
    return lo + (hi - lo) * (target - lo[1]) / (hi[1] - lo[1])


# 1. Cell flux against the integral definition with a linear potential
cell, na, nb, pa, pb = 2.0, 1.7, 0.6, 3.1, 1.4
integral = quad(lambda y: np.exp(pa + (pb - pa) * y / cell), 0, cell)[0]
flux_def = D * (na * np.exp(pa) - nb * np.exp(pb)) / integral
flux_sg = D / cell * (bernoulli(pb - pa)[0] * na - bernoulli(pa - pb)[0] * nb)
assert abs(flux_sg / flux_def - 1) < 1e-10


# 2. Two coarse cells: Scharfetter-Gummel against central differences
def coarse_steady(a, b):
    return np.linalg.solve([[a + b, -b], [-a, b]], [a, 0.0])


p = U / 2
coarse_sg = coarse_steady(bernoulli(-p)[0], bernoulli(p)[0])
coarse_central = coarse_steady(1 + p / 2, 1 - p / 2)
assert np.allclose(coarse_sg, np.exp([p, 2 * p]), rtol=1e-9)
assert p > 2 and coarse_central.min() < 0


# 3. Closed steady state against quadrature of the first integral
def thickness(s0):
    def integrand(y):
        return 2 * y / np.sqrt(s0**2 + 2 * np.expm1(y * y) / lam**2)
    return quad(integrand, 0, np.sqrt(U), epsabs=1e-11, limit=200)[0]


def w_closed(x, s0):
    k = np.sqrt(complex(1 / (2 * lam**2) - s0**2 / 4))
    return (np.cos(k * x) - s0 / (2 * k) * np.sin(k * x)).real


s0_quad = brentq(lambda s: thickness(s) - L, 1e-3 / lam, U / L, xtol=1e-14)
s0 = brentq(lambda s: w_closed(L, s) - np.exp(-U / 2), 1e-3 / lam, U / L,
            xtol=1e-15)
assert abs(s0 / s0_quad - 1) < 1e-6
sL = np.sqrt(s0**2 + 2 * np.expm1(U) / lam**2)
dose_exact = lam**2 * (sL - s0)
dose_quad = quad(lambda y: w_closed(y, s0)**-2, 0, L, limit=200)[0]
assert abs(dose_quad / dose_exact - 1) < 1e-6

# 4. Coupled transient: conservation and approach to the steady state
x = graded_mesh(200)
times = np.geomspace(1e-6 * tau, 1e3 * tau, 800)
psi, n, flux, hist = evolve(x, times, 1 / lam**2)
half_cell = (x[1] - x[0]) / 2
balance = np.max(np.abs(hist[:, 1] - half_cell - hist[:, 2])) / hist[-1, 1]
assert balance < 1e-7
spline_dose = CubicSpline(x, n).integrate(0, L)
assert abs(spline_dose / (hist[-1, 2] + half_cell) - 1) < 2e-3
assert abs((hist[-1, 2] + half_cell) / dose_exact - 1) < 2e-3
boltzmann_error = np.max(np.abs(np.log(n) + psi - U))
flux_ratio = np.max(np.abs(flux)) / (D * U / L)
assert boltzmann_error < 1e-6 and flux_ratio < 1e-7
assert abs(hist[-1, 3] / s0 - 1) < 1e-2
assert abs(hist[-1, 4] / sL - 1) < 1e-2

# 5. Mesh order of the steady potential
mesh_errors = []
for cells in (25, 50, 100):
    xm = graded_mesh(cells)
    pm = evolve(xm, np.geomspace(1e-6 * tau, 1e3 * tau, 120), 1 / lam**2)[0]
    mesh_errors.append(np.max(np.abs(pm - U - 2 * np.log(w_closed(xm, s0)))))
order = np.log2(mesh_errors[1] / mesh_errors[2])
assert 1.8 < order < 2.3

# 6. Transient without space charge against Laplace inversion
g = U / L


def dose_transform(s):
    root = mp.sqrt(mp.mpf(g)**2 / 4 + s / D)
    rp, rm = g / 2 + root, g / 2 - root
    q = -rp / rm * mp.exp((rm - rp) * L)
    coef = 1 / (s * (1 + q))
    return D * (q * coef * rm + coef * rp) / s


linear = evolve(x, times, 0.0)[3]
laplace_error = 0.0
for multiple in (0.1, 1.0, 10.0):
    ref = float(mp.invertlaplace(dose_transform, multiple * tau,
                                 method='talbot'))
    got = np.interp(multiple * tau, linear[:, 0], linear[:, 1])
    laplace_error = max(laplace_error, abs(got / ref - 1))
assert laplace_error < 1e-2

# 7. Time-step check and separate integration of the coupled transient
rows = {f: row_at_fraction(hist, f) for f in (0.1, 0.5, 0.9)}
hist_half = evolve(x, np.geomspace(1e-6 * tau, 1e3 * tau, 400), 1 / lam**2)[3]
step_change = max(abs(row_at_fraction(hist_half, f)[0] / rows[f][0] - 1)
                  for f in rows)
assert step_change < 2e-2
xu = np.linspace(0, L, 201)
hu = xu[1] - xu[0]


def central_rhs(t, y):
    c = np.concatenate(([1.0], y))
    charge = cumulative_trapezoid(c, xu, initial=0) / lam**2
    field = (U - trapezoid(charge, xu)) / L + charge
    j = D * (-np.diff(c) / hu + (field[1:] + field[:-1]) * (c[1:] + c[:-1]) / 4)
    return np.append(-np.diff(j) / hu, 2 * j[-1] / hu)


sol = solve_ivp(central_rhs, (0, rows[0.5][0]), np.zeros(200), method='BDF',
                rtol=1e-6, atol=1e-8)
assert sol.success
c_end = np.concatenate(([1.0], sol.y[:, -1]))
mol_dose_error = abs(trapezoid(c_end, xu) / rows[0.5][1] - 1)
mol_cathode_error = abs(c_end[-1] / rows[0.5][5] - 1)
assert mol_dose_error < 1e-2 and mol_cathode_error < 2e-2

# 8. A cathode that reduces ions carries current and breaks Boltzmann's law
psi_r, n_r, flux_r, _ = evolve(x, np.geomspace(1e-6 * tau, 1e3 * tau, 120),
                               1 / lam**2, reduction_rate)
j_formula = D * (np.exp(U) - n_r[-1]) / trapezoid(np.exp(psi_r), x)
assert abs(flux_r[0] / j_formula - 1) < 5e-3
assert n_r[-1] < 0.95 * np.exp(U)

# Sizes of neglected effects
nL_cm3 = n[-1] * C0_cm3
sheet = hist[-1, 1] * 1e-7 * C0_cm3
bjerrum = sc.e / (4 * np.pi * eps * VT) * 1e9
radius = (3 / (4 * np.pi * nL_cm3 * 1e-21))**(1 / 3)
screen = lam / np.sqrt(n[-1])
image = sc.e / (16 * np.pi * eps * screen * 1e-9)
hop = jump * sL / 2
E_SI = sL * VT * 1e9
lowering = np.sqrt(sc.e * E_SI / (4 * np.pi * eps))
richardson = 4 * np.pi * sc.m_e * sc.e * sc.k**2 / sc.h**3
j_electron = richardson * T**2 * np.exp(-(barrier - lowering) / VT) * 1e-4
j_ion = sc.e * 0.5 * sheet / rows[0.5][0]

print(f"Film thickness: {L:.0f} nm; bias: {bias:.2f} V; T: {T:.0f} K")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Anode concentration C0: {C0_cm3:.1e} cm^-3")
print(f"Diffusivity: {D_cm2:.1e} cm^2/s; mobility: {D_cm2/VT:.3e} cm^2/Vs")
print(f"Thermal voltage: {VT*1e3:.3f} mV; U = V/VT: {U:.4f}")
print(f"Screening length at C0: {lam:.3f} nm")
print(f"Diffusion time L^2/D: {tau/3600:.1f} h")
print(f"Cell flux, formula / quadrature: {flux_sg/flux_def:.12f}")
print(f"Two-cell potential drop per cell: {p:.3f} kT/q")
print(f"Two-cell n/C0, SG: {coarse_sg[0]:.3f}, {coarse_sg[1]:.3f}")
print(f"Two-cell n/C0, central: {coarse_central[0]:.3f}, "
      f"{coarse_central[1]:.3f}")
print(f"Main mesh: {len(x)-1} cells, {x[1]-x[0]:.3f} nm at anode, "
      f"{x[-1]-x[-2]:.4f} nm at cathode; {len(times)} time steps")
print(f"Largest ion-balance error / final inventory: {balance:.1e}")
print(f"Largest |ln(n/C0) + psi - U| at end: {boltzmann_error:.1e}")
print(f"Largest final flux / initial drift flux: {flux_ratio:.1e}")
print(f"Scaled anode field s0, closed form: {s0:.6f} 1/nm")
print(f"Scaled anode field s0, quadrature: {s0_quad:.6f} 1/nm")
print(f"Initial uniform field: {U/L*to_MVcm:.4f} MV/cm")
print(f"Final anode field, exact / solver: {s0*to_MVcm:.5f} / "
      f"{hist[-1,3]*to_MVcm:.5f} MV/cm")
print(f"Final cathode field, exact / solver: {sL*to_MVcm:.4f} / "
      f"{hist[-1,4]*to_MVcm:.4f} MV/cm")
print(f"Cathode field / initial field: {sL*L/U:.2f}")
print(f"Final cathode concentration: {nL_cm3:.3e} cm^-3 "
      f"(n/C0 = {n[-1]:.2f})")
print(f"Final dose, exact / solver: {dose_exact*1e-7*C0_cm3:.4e} / "
      f"{sheet:.4e} cm^-2")
print(f"Final ionic charge: {sheet*sc.e*1e6:.4f} uC/cm2")
for f, r in rows.items():
    print(f"At {100*f:.0f}% of final dose: t = {r[0]/3600:.1f} h, fields "
          f"{r[3]*to_MVcm:.4f} (anode), {r[4]*to_MVcm:.4f} (cathode) MV/cm, "
          f"cathode n = {r[5]*C0_cm3:.2e} cm^-3")
print("Steady potential errors, 25/50/100 cells: "
      + ", ".join(f"{e:.2e}" for e in mesh_errors) + " kT/q")
print(f"Observed mesh order: {order:.2f}")
print(f"Largest dose error against Laplace inversion: {laplace_error:.1e}")
print(f"Filling-time change with half the steps: {step_change:.1e}")
print(f"Separate integration at 50%: dose differs {mol_dose_error:.1e}, "
      f"cathode n differs {mol_cathode_error:.1e}")
print(f"Leaky cathode, rate constant: {reduction_rate*1e-7:.1e} cm/s")
print(f"Leaky cathode, n(L) / blocking value: {n_r[-1]/np.exp(U):.4f}")
print(f"Leaky cathode, steady flux: {flux_r[0]*1e-7*C0_cm3:.3e} cm^-2/s; "
      f"solver/formula: {flux_r[0]/j_formula:.5f}")
print(f"Site filling at cathode (rough {site_cm3:.0e} cm^-3): "
      f"{nL_cm3/site_cm3:.1e}")
print(f"Bias at which endpoint reaches site density: "
      f"{VT*np.log(site_cm3/C0_cm3):.3f} V")
print(f"Bjerrum length: {bjerrum:.2f} nm; ion-sphere radius at cathode: "
      f"{radius:.2f} nm; coupling: {bjerrum/radius:.2f}")
print(f"Screening length at cathode: {screen:.2f} nm; image energy at that distance: "
      f"{image:.4f} eV = {image/VT:.2f} kT")
print(f"Hopping enhancement at cathode, {jump:.1f} nm jump: "
      f"{np.sinh(hop)/hop:.5f}")
print(f"Mean lateral ion spacing: {1e7/np.sqrt(sheet):.1f} nm")
print(f"Mean ion current to 50% dose: {j_ion:.2e} A/cm2")
print(f"Thermionic electron current, rough {barrier:.0f} eV barrier: "
      f"{j_electron:.1e} A/cm2")
print(f"Cathode field / rough breakdown field {breakdown:.0f} MV/cm: "
      f"{sL*to_MVcm/breakdown:.3f}")
print("success")
```

Output:

```
Film thickness: 50 nm; bias: 0.20 V; T: 423 K
Relative permittivity: 3.9
Anode concentration C0: 1.0e+16 cm^-3
Diffusivity: 1.0e-17 cm^2/s; mobility: 2.743e-16 cm^2/Vs
Thermal voltage: 36.451 mV; U = V/VT: 5.4868
Screening length at C0: 28.029 nm
Diffusion time L^2/D: 694.4 h
Cell flux, formula / quadrature: 1.000000000000
Two-cell potential drop per cell: 2.743 kT/q
Two-cell n/C0, SG: 15.539, 241.476
Two-cell n/C0, central: -6.381, 40.715
Main mesh: 200 cells, 0.783 nm at anode, 0.0396 nm at cathode; 800 time steps
Largest ion-balance error / final inventory: 2.6e-14
Largest |ln(n/C0) + psi - U| at end: 1.8e-15
Largest final flux / initial drift flux: 1.1e-11
Scaled anode field s0, closed form: 0.015248 1/nm
Scaled anode field s0, quadrature: 0.015248 1/nm
Initial uniform field: 0.0400 MV/cm
Final anode field, exact / solver: 0.00556 / 0.00556 MV/cm
Final cathode field, exact / solver: 0.2853 / 0.2853 MV/cm
Cathode field / initial field: 7.13
Final cathode concentration: 2.415e+18 cm^-3 (n/C0 = 241.48)
Final dose, exact / solver: 6.0283e+11 / 6.0289e+11 cm^-2
Final ionic charge: 0.0966 uC/cm2
At 10% of final dose: t = 148.6 h, fields 0.0290 (anode), 0.0570 (cathode) MV/cm, cathode n = 4.23e+16 cm^-3
At 50% of final dose: t = 1184.1 h, fields 0.0162 (anode), 0.1560 (cathode) MV/cm, cathode n = 7.01e+17 cm^-3
At 90% of final dose: t = 4323.3 h, fields 0.0074 (anode), 0.2591 (cathode) MV/cm, cathode n = 1.99e+18 cm^-3
Steady potential errors, 25/50/100 cells: 1.69e-03, 4.23e-04, 1.06e-04 kT/q
Observed mesh order: 2.00
Largest dose error against Laplace inversion: 4.1e-03
Filling-time change with half the steps: 1.6e-02
Separate integration at 50%: dose differs 3.2e-03, cathode n differs 5.6e-03
Leaky cathode, rate constant: 1.0e-14 cm/s
Leaky cathode, n(L) / blocking value: 0.6777
Leaky cathode, steady flux: 1.636e+04 cm^-2/s; solver/formula: 1.00005
Site filling at cathode (rough 1e+22 cm^-3): 2.4e-04
Bias at which endpoint reaches site density: 0.504 V
Bjerrum length: 10.13 nm; ion-sphere radius at cathode: 4.62 nm; coupling: 2.19
Screening length at cathode: 1.80 nm; image energy at that distance: 0.0512 eV = 1.40 kT
Hopping enhancement at cathode, 0.5 nm jump: 1.00639
Mean lateral ion spacing: 12.9 nm
Mean ion current to 50% dose: 1.13e-14 A/cm2
Thermionic electron current, rough 3 eV barrier: 6.5e-28 A/cm2
Cathode field / rough breakdown field 10 MV/cm: 0.029
success
```
